# The Rashba parameter of rhombohedral GeTe from its valence-band maximum

## Problem

Germanium telluride is a phase-change material whose low-temperature crystal is rhombohedral and ferroelectric: the Ge and Te sublattices are displaced against each other along the threefold axis, so the crystal has no inversion centre. Spin–orbit coupling can then split its bands by spin.

A band calculation for this crystal is supplied. Near the point Z of the Brillouin zone, in the plane through Z normal to the polar axis, two valence branches meet at Z itself. The upper branch rises away from Z, reaches a maximum and falls again. The data are

- distance from Z to the maximum: $k_R = 0.09\ \text{Å}^{-1}$;
- height of the maximum above the crossing at Z: $E_R = 0.23$ eV.

Both are rough calculated values and are taken as given. Find the Rashba parameter $\alpha$, defined so that the two spin branches separate as $2\alpha k$ close to Z, and decide how far the answer can be trusted as the slope of the band at Z.

Throughout, $\mathbf k$ is measured from Z, $k$ is its length in the plane, and energies are electron energies, so that a valence band curves downwards. The two data give the magnitude of $\alpha$. Its sign depends on the direction of the polarization, and we choose $\alpha>0$.

## First estimate by scaling

A term $\alpha k$ is an energy, so $\alpha$ is an energy times a length. If one energy and one wave number characterize the band top, the only combination with this dimension is

$$
\alpha \sim \frac{E_R}{k_R}=\frac{0.23\ \text{eV}}{0.09\ \text{Å}^{-1}} = 2.56\ \text{eV Å}.
$$

This quotient is also the average slope of the upper branch between Z and the maximum. The slope at Z must be larger than this average if it decreases steadily to zero at the maximum. The estimate therefore gives the order of magnitude and says on which side the error lies, but the numerical factor needs the shape of the band.

## Exact solution of the parabolic model

**The Hamiltonian.** Z is a time-reversal-invariant point, so its states form Kramers pairs. We assume that the top valence pair is well separated from other bands and transforms like a spin one-half, with Pauli matrices $\sigma_i$. Time reversal changes the sign of both $\mathbf k$ and $\boldsymbol\sigma$. A term linear in $\mathbf k$ must therefore contain one $\sigma$. In the plane, the threefold axis leaves $k_x\sigma_x+k_y\sigma_y$ and $k_x\sigma_y-k_y\sigma_x$; the mirror planes containing the axis exclude the first, which is odd under reflection. To second order in $k$,

$$
H=E_0-Bk^2+\alpha\,(k_x\sigma_y-k_y\sigma_x),\qquad B=\frac{\hbar^2}{2m}>0,
$$

where $m$ is the positive hole mass.

**The branches.** Write $S=k_x\sigma_y-k_y\sigma_x$. Squaring it gives

$$
S^2=k_x^2\sigma_y^2+k_y^2\sigma_x^2-k_xk_y(\sigma_y\sigma_x+\sigma_x\sigma_y)=k_x^2+k_y^2=k^2,
$$

because each Pauli matrix squares to one and different ones anticommute. Since $S$ is also traceless, its eigenvalues are $+k$ and $-k$. Hence

$$
E_\pm(k)=E_0-Bk^2\pm\alpha k .
$$

The branches meet at $k=0$, at energy $E_0$. The upper one, $E_+$, initially rises with slope $\alpha$.

**The maximum.** Setting the derivative of the upper branch to zero,

$$
\frac{dE_+}{dk}=\alpha-2Bk=0
\quad\Rightarrow\quad
k_R=\frac{\alpha}{2B}=\frac{m\alpha}{\hbar^2}.
$$

The second derivative is $-2B<0$, so this is a maximum. Nothing depends on the direction of $\mathbf k$, so the maxima form a ring around Z. The height above the crossing is

$$
E_R=E_+(k_R)-E_0=\alpha\frac{\alpha}{2B}-B\frac{\alpha^2}{4B^2}=\frac{\alpha^2}{4B}.
$$

**Eliminating the mass.** The two data determine the two unknowns. Dividing,

$$
\frac{E_R}{k_R}=\frac{\alpha^2}{4B}\,\frac{2B}{\alpha}=\frac{\alpha}{2}
\quad\Rightarrow\quad
\boxed{\alpha=\frac{2E_R}{k_R}} .
$$

Substituting $\alpha=2Bk_R$ into $E_R=\alpha^2/4B$ gives $E_R=Bk_R^2$, and so

$$
m=\frac{\hbar^2k_R^2}{2E_R}.
$$

**Numbers.** The Rashba parameter is

$$
\alpha=\frac{2\times0.23}{0.09}\ \text{eV Å}=5.11\ \text{eV Å}=0.511\ \text{eV nm}.
$$

With $\hbar^2/2m_e=3.81$ eV Å$^2$, the other constants are

$$
B=\frac{0.23}{0.09^2}=28.4\ \text{eV Å}^2,\qquad
\frac{m}{m_e}=\frac{3.81}{28.4}=0.134 .
$$

As a check on signs, at the maximum the linear term contributes $5.11\times0.09=0.46$ eV and the parabola removes $28.4\times0.0081=0.23$ eV, leaving the required 0.23 eV.

The inputs have two decimals. If each may be off by half a unit in the last one, $\alpha$ lies between $2\times0.225/0.095=4.74$ and $2\times0.235/0.085=5.53$ eV Å. The data support "about 5 eV Å" and no finer statement.

## Comparison of the estimate with the solution

Scaling gave 2.56 eV Å, half the exact result of the model. The factor has a simple origin. For any smooth upper branch,

$$
E_R=\int_0^{k_R}\frac{dE_+}{dk}\,dk
\quad\Rightarrow\quad
\frac{2E_R}{k_R}=2\times(\text{mean slope from Z to the maximum}).
$$

In the parabolic model the slope falls along a straight line from $\alpha$ to zero, so its mean is $\alpha/2$. Doubling the mean restores the initial value.

The identity also says what the extraction means when the band is not parabolic. The number $2E_R/k_R$ remains well defined, but it is an effective parameter of the whole interval from Z to the maximum. It equals the slope at Z if the mean slope is half the initial one, as it is for a linear fall.

Two definitions affect the factor of two. First, $k_R$ is the distance from Z to one maximum. A cut through Z shows two maxima separated by $2k_R$; inserting that separation in place of $k_R$ would return 2.56 eV Å. Second, $E_R$ is not the spin splitting. At $k_R$ the branches are separated by

$$
E_+(k_R)-E_-(k_R)=2\alpha k_R=4E_R=0.92\ \text{eV}
$$

in the parabolic model. This last relation can be compared with the same band calculation, since it uses the lower branch, which the extraction ignores.

## A second case: a gap comparable with $E_R$

The parabolic model assumes that other bands are far away on the scale of $E_R$. GeTe has a narrow gap, roughly 0.6 eV, which is not large compared with 0.23 eV. A model that keeps the conduction pair shows what this does.

**Hamiltonian.** Let $\tau_i$ be Pauli matrices acting between the conduction and valence pairs, and $s_i$ those acting within a pair. Take

$$
H_4=M\tau_z+\tau_x\,[\,u+v(k_xs_y-k_ys_x)\,],\qquad M,u,v>0 .
$$

For $u=0$ the two pairs have opposite parity and inversion is represented by $\tau_z$. It reverses $\tau_x$ and $\mathbf k$ but not $\mathbf s$, so the $v$ term is allowed in a crystal with inversion symmetry. The $u$ term changes sign and is allowed only without that symmetry. It represents the polar distortion.

**Bands.** The operator $k_xs_y-k_ys_x$ commutes with $H_4$ and has eigenvalues $\pm k$, as before. In each of the two sectors,

$$
H_4=M\tau_z+(u\pm vk)\tau_x,\qquad H_4^2=M^2+(u\pm vk)^2,
$$

because $\tau_z$ and $\tau_x$ anticommute. The four energies are therefore $\sqrt{M^2+(u\pm vk)^2}$ and their negatives. If $u=0$, the two signs give equal energies and there is no spin splitting.

With $u,v>0$ the upper valence branch belongs to the eigenvalue $-k$, whereas in the parabolic model with $\alpha>0$ it belongs to $+k$. Reversing the sign of $u$, that is, the polarization, exchanges the two spin directions and leaves the energies unchanged, so only magnitudes are compared below. The upper branch is the negative root with the smaller square:

$$
E(k)=-\sqrt{M^2+(u-vk)^2}.
$$

Its maximum is $-M$, where $u-vk=0$. The lowest conduction branch has its minimum $+M$ at the same place. Thus

$$
k_R=\frac uv,\qquad E_g=2M,\qquad E_R=\sqrt{M^2+u^2}-M .
$$

**Fitting the same data.** Moving $M$ to the left and squaring, $(E_R+M)^2=M^2+u^2$, so

$$
u^2=E_R^2+2ME_R=E_R(E_R+E_g).
$$

Here $E_g$ is the separation of the bands at the maximum near Z. We assume that it equals the rough gap of the crystal, $E_g=0.6$ eV. This gives $M=0.30$ eV, $u=\sqrt{0.23\times0.83}=0.437$ eV and $v=u/k_R=4.85$ eV Å.

**The slope at Z.** Differentiation gives

$$
\frac{dE}{dk}=\frac{v(u-vk)}{\sqrt{M^2+(u-vk)^2}} .
$$

At $k=0$, insert $v=u/k_R$ and $\sqrt{M^2+u^2}=E_R+M$, then the expression for $u^2$:

$$
\alpha_Z=\frac{u^2}{k_R(E_R+M)}
=\frac{E_R(E_R+E_g)}{k_R(E_R+E_g/2)}
=\frac{2E_R}{k_R}\,\frac{E_R+E_g}{2E_R+E_g}.
$$

The last fraction is the correction. Here it is $0.83/1.06=0.783$, so $\alpha_Z=4.00$ eV Å. The parabolic reading of the same two data overstates the slope at Z by 28% of that slope. This figure is only as good as the assumed gap: it is 37% for $E_g=0.4$ eV and 22% for $E_g=0.8$ eV.

The limits explain the result. For $E_g\gg E_R$ the fraction tends to one and the parabolic answer returns. For $E_g\to0$ it tends to one half: the branch becomes $-|u-vk|$, a straight line up to the maximum, whose initial and mean slopes coincide. The scaling estimate $E_R/k_R$ is then the slope itself. At fixed $k_R$ and $E_R$, this model thus places the slope at Z between 2.56 and 5.11 eV Å, according to the gap.

**Other differences.** Near the maximum, expansion of the root gives

$$
E\simeq-M-\frac{v^2}{2M}(k-k_R)^2 .
$$

Comparison with $-\hbar^2(k-k_R)^2/2m$ yields $m=\hbar^2M/v^2$, or $0.097\,m_e$, instead of $0.134\,m_e$. At $k_R$ the lower valence branch lies at $-\sqrt{M^2+4u^2}$, so the spin splitting is

$$
\sqrt{M^2+4u^2}-M=0.62\ \text{eV},
$$

instead of 0.92 eV. Two models with the same $k_R$ and $E_R$ therefore differ in quantities that a band plot shows: slope at Z, curvature at the top and separation of the branches. Reading one of these as well tests the parabolic form: a clear disagreement rules it out, while agreement in one quantity supports it without proving it.

The four-band model is itself an estimate. It omits all remaining bands, which add their own curvature and can alter $\alpha_Z$. Its use here is to set the size of the gap effect, not to replace the band calculation.

## Dependence on direction

The threefold crystal also permits a cubic term $\lambda k^3\cos3\theta\,\sigma_z$, with $\theta$ measured from a direction normal to a mirror plane. Add it to the parabolic model. Since $\sigma_z$ anticommutes with $S$, the squares of the two spin terms add:

$$
E_+=E_0-Bk^2+\sqrt{\alpha^2k^2+\lambda^2k^6\cos^2 3\theta}.
$$

Along a mirror plane the cosine vanishes and this term leaves the extraction unchanged. Symmetry allows one more cubic term, $\gamma k^2S$, which is omitted here. It acts in every direction and at first order in $\gamma$: for $\gamma k_R^2/\alpha=-0.05$ and $+0.05$ it changes $2E_R/k_R$ by about $+4\%$ and $-7.5\%$ while the slope at Z stays $\alpha$, so a mirror cut is not free of cubic corrections. Along $\theta=0$ the root exceeds $\alpha k$, and a weak cubic term moves the maximum outwards and upwards. At large $k$ the cubic term outgrows the parabola whatever its strength, so this maximum is only a local one. Numerically, it disappears when $\lambda k_R^2/\alpha$ exceeds about 0.21, with $k_R=\alpha/2B$; the expansion is then of no use for the band top.

To see the scale, choose $\lambda k_R^2/\alpha=0.1$, where $k_R$ is the unwarped offset and $\alpha$ and $B$ are held fixed. This ratio is an illustration, not a property computed for GeTe. Locating the maximum near the old ring numerically gives an offset of 0.0925 Å$^{-1}$ and a height of 0.2325 eV. Then

$$
\frac{2E_R}{k_R}=\frac{2\times0.2325}{0.0925}=5.03\ \text{eV Å},
$$

which is less than 2% below the true $\alpha$ of the model. The error grows quickly with the ratio: it is about 4% at 0.15 and 12% at 0.2. The offset grows relatively more than the height, so the quotient falls. The slope at Z has not changed, because the added term starts at higher order in $k$. The two data must come from the same direction; mixing an offset from one cut with a height from another has no justification in the formula.

## GeTe in a memory device

The inputs describe an ideal crystal with a fixed polar distortion. In a device the crystal is warm, and the distortion shrinks on heating towards the ferroelectric transition, which lies very roughly at 700 K. In the four-band model this is a smaller $u$. Reducing $u$ by 10% with $M$ and $v$ held fixed gives $k_R=0.081\ \text{Å}^{-1}$, $E_R=0.195$ eV and $2E_R/k_R=4.80$ eV Å, a decrease of 6% from 5.11 eV Å. The fall is less than 10% because

$$
\frac{2E_R}{k_R}=\frac{2v(\sqrt{M^2+u^2}-M)}{u}=\frac{2vu}{\sqrt{M^2+u^2}+M},
$$

where the denominator also decreases with $u$. Proportionality to $u$ holds for $u\ll M$, whereas here $u$ exceeds $M$. The gap in real GeTe may change with the distortion too, which this comparison excludes. The 10% is an illustration; closer to the transition $u$ falls further and the change is larger. The slope at Z itself, $vu/\sqrt{M^2+u^2}$, falls less for the same 10%, from 4.00 to 3.86 eV Å. The amorphous state of the memory cell has no crystal wave vector, so the extraction applies to its crystalline state alone.

GeTe is also strongly p-type because of germanium vacancies, with a hole density that is roughly $10^{20}$ cm$^{-3}$ or more. How full is the band top? Extend the parabolic model along the polar axis with the same mass, $-Bk_z^2$. States above the crossing energy satisfy

$$
\alpha k-B(k^2+k_z^2)>0 .
$$

Divide by $B$, use $\alpha/B=2k_R$ and complete the square:

$$
(k-k_R)^2+k_z^2<k_R^2 .
$$

This is a disc of radius $k_R$ whose centre is at distance $k_R$ from the axis. Rotated about the axis, it sweeps the volume $(2\pi k_R)(\pi k_R^2)=2\pi^2k_R^3$. The lower branch does not rise above the crossing, so each wave vector in this volume supplies one state. The density of holes that empties the region is

$$
n=\frac{2\pi^2k_R^3}{(2\pi)^3}=\frac{k_R^3}{4\pi}=5.8\times10^{19}\ \text{cm}^{-3}.
$$

A density of $10^{20}$ cm$^{-3}$ is 1.7 times as large. If all holes sat in this one valley, the Fermi level would lie below the crossing and both spin branches would contain holes, although in this model the lower branch would hold just under 1% of them at this density and about 5% at twice this density. Other valleys can take some of the holes, and the real mass along the axis differs, so the position of the Fermi level is uncertain. The density needed to reach the crossing grows as the square root of the axial mass, so an axial mass three times the in-plane one would already place the Fermi level at the crossing for $10^{20}$ cm$^{-3}$. The thermal energy at 300 K, 0.0259 eV, is about one ninth of $E_R$; thermal smearing is therefore small on the scale of the band top.

None of this filling enters $\alpha=2E_R/k_R$, which uses band energies and not their occupation, as long as the doping leaves the bands themselves unchanged. It matters for transport: if the holes sit in this valley, a spin-dependent response at such a density samples mostly states well away from Z, where neither the slope at Z nor the parabolic branch need describe the band.

## Numbers as computed

```
input offset k_R = 0.09 1/angstrom
input Rashba energy E_R = 0.23 eV
hbar^2/(2 m_e) = 3.8100 eV angstrom^2
Rashba parameter 2E_R/k_R = 5.11 eV angstrom
same, converted = 0.511 eV nm
wrong value with full separation 2k_R = 2.56 eV angstrom
range from input rounding = 4.74 to 5.53 eV angstrom
parabolic coefficient B = 28.40 eV angstrom^2
parabolic hole mass = 0.134 m_e
parabolic spin splitting at k_R = 0.92 eV
four-band: rough gap E_g = 0.6 eV
four-band: M = 0.30 eV
four-band: polar term u = 0.437 eV
four-band: v = 4.85 eV angstrom
four-band: slope at Z = 4.00 eV angstrom
four-band: slope at Z / extracted = 0.783
four-band: hole mass at maximum = 0.097 m_e
four-band: spin splitting at k_R = 0.62 eV
u reduced by 10 %: k_R = 0.081 1/angstrom
u reduced by 10 %: E_R = 0.195 eV
u reduced by 10 %: 2E_R/k_R = 4.80 eV angstrom
warping ratio chosen = 0.1
warped direction: k_R = 0.0925 1/angstrom
warped direction: E_R = 0.2325 eV
warped direction: 2E_R/k_R = 5.03 eV angstrom
unwarped direction: 2E_R/k_R = 5.11 eV angstrom
thermal energy at 300 K = 0.0259 eV
E_R / thermal energy = 8.9
hole density reaching the crossing = 5.80e+19 cm^-3
same, by counting states = 5.80e+19 cm^-3
rough hole density of GeTe = 1e+20 cm^-3
rough density / crossing density = 1.7
```
